# Monolayer Shift of the Ground Level in a 10 nm Quantum Well

A GaAs quantum well is grown layer by layer, and its thickness need not be the same everywhere. Where one region has one monolayer more than its neighbour, an electron confined there has slightly more room and a slightly lower energy. How large is this difference for a well about 10 nm wide? The answer sets the energy scale on which a single atomic step matters.

## The hard-wall level

Take first an electron of effective mass $m=0.067\,m_0$, where $m_0$ is the free-electron mass, between impenetrable walls at $z=0$ and $z=L$. The band is parabolic, there is no electric field, and the width is uniform across the plane. Energies are measured from the well bottom. The envelope function $\psi$ obeys

$$-\frac{\hbar^2}{2m}\psi''=E\psi,\qquad \psi(0)=\psi(L)=0 .$$

For $E>0$, put $k^2=2mE/\hbar^2$. The general solution is $A\sin kz+B\cos kz$. The wall at $z=0$ requires $B=0$, and the wall at $z=L$ then requires $\sin kL=0$. The smallest positive solution is $k=\pi/L$. For $E\le 0$ the solutions are linear or hyperbolic functions, which cannot vanish at both walls unless they vanish everywhere. The ground level is therefore

$$E_1=\frac{\hbar^2\pi^2}{2mL^2}.$$

With $\hbar^2/2m_0=0.0381$ eV nm² and $L=10$ nm,

$$E_1=\frac{\pi^2\times0.0381}{0.067\times 10^2}\ \text{eV}=56.1\ \text{meV}.$$

## Small change of width: leading term and first correction

Let the width become $L+d$, and define $x=d/L$, positive for widening. Since $E_1\propto L^{-2}$, the full change is

$$\Delta E=E_1\left[\frac{1}{(1+x)^2}-1\right].$$

For small $x$ the trial expansion is $(1+x)^{-2}\approx1-2x+3x^2$. Its error follows from multiplying by $(1+x)^2$:

$$(1-2x+3x^2)(1+2x+x^2)=1+4x^3+3x^4 ,$$

because the terms in $x$ and $x^2$ cancel. Dividing by $(1+x)^2$ and rearranging gives

$$\Delta E=E_1\left[-2x+3x^2-\frac{4x^3+3x^4}{(1+x)^2}\right].$$

The leading term is the estimate sought:

$$\Delta E\approx-\frac{2E_1d}{L}=-\frac{\hbar^2\pi^2 d}{mL^3}.$$

The relative change of energy is minus twice the relative change of width. Between hard walls, the shift at fixed $d$ grows as $L^{-3}$ when the well is made narrower; with the finite barriers treated below, it grows more slowly, peaks at about 15 meV near $L\approx1.2$ nm, and falls again in still narrower wells as the level approaches the top of the barrier.

One monolayer is $d=0.283$ nm, so $x=0.0283$ and

$$-2xE_1=-2\times0.0283\times56.124\ \text{meV}=-3.18\ \text{meV}.$$

The size is about 3 meV, equivalent to a temperature of 37 K. The first correction is

$$3x^2E_1=3\times(0.0283)^2\times56.124\ \text{meV}=0.135\ \text{meV}.$$

It is positive for either sign of $d$. It therefore reduces the drop on widening and increases the rise on narrowing:

- One monolayer wider: $-3.177+0.135=-3.042$ meV; the full formula gives $-3.047$ meV.
- One monolayer narrower: $3.177+0.135=3.312$ meV; the full formula gives $3.317$ meV.

The remaining 0.005 meV is the cubic term. Diagonalizing the hard-wall Hamiltonian on a grid whose spacing does not change with $L$ gives the same two full shifts, to the digits shown.

The ratio of the correction to the leading term has magnitude $3|x|/2$, here 4%. This ratio also tells when the linear estimate becomes poor. For a 2 nm hard-wall well with the same $d$, $x=0.14$ and the correction is 21% of the leading term.

## Walls of finite height

The small parameter $x$ controls the arithmetic, but it says nothing about whether the walls are hard. Let the barriers have height $V$ and mass $m_b$, and place the origin at the centre of the well. The ground state is $\cos kz$ inside and decays as $e^{-\kappa|z|}$ outside, with

$$k^2=\frac{2mE}{\hbar^2},\qquad \kappa^2=\frac{2m_b(V-E)}{\hbar^2}.$$

At the interface both $\psi$ and $\psi'/m$ are continuous, the mass being the local one; the second condition conserves the probability current. Dividing the second condition by the first gives

$$\frac{k}{m}\tan\frac{kL}{2}=\frac{\kappa}{m_b}
\quad\Longrightarrow\quad
\frac{kL}{2}=\arctan u,\qquad u=\frac{m\kappa}{m_bk}.$$

To find how $E$ responds to $L$ at fixed $V$ and masses, differentiate both sides. From the definitions,

$$\frac{dk}{k}=\frac{dE}{2E},\qquad \frac{d\kappa}{\kappa}=-\frac{dE}{2(V-E)},$$

and hence

$$\frac{du}{u}=\frac{d\kappa}{\kappa}-\frac{dk}{k}
=-\frac{V\,dE}{2E(V-E)} .$$

The left side of the matching condition changes by $k\,dL/2+kL\,dE/(4E)$, and the right side by $du/(1+u^2)$. Thus

$$\frac{k\,dL}{2}+\frac{kL\,dE}{4E}
=-\frac{u}{1+u^2}\,\frac{V\,dE}{2E(V-E)} .$$

Multiplying by $4E/k$ and collecting the terms in $dE$ gives

$$\frac{dE}{dL}=-\frac{2E}{L+\Lambda},\qquad
\Lambda=\frac{2}{k}\,\frac{u}{1+u^2}\,\frac{V}{V-E}.$$

The hard-wall rule keeps its form, with an extra length $\Lambda$ that represents the penetration into the barriers. For equal masses, $u=\kappa/k$ and $V/(V-E)=(k^2+\kappa^2)/\kappa^2$, so $\Lambda=2/\kappa$: one decay length on each side. Penetration reduces the shift in two ways, since $E$ is smaller than $E_1$ and the length in the denominator is larger than $L$.

For $V=0.25$ eV and $m_b=0.092\,m_0$, the matching condition gives $E=30.5$ meV, $k=0.2317$ nm⁻¹, $u=2.288$ and $\Lambda=3.61$ nm. The linear shift is

$$-\frac{2\times30.54}{10+3.61}\times0.283\ \text{meV}=-1.27\ \text{meV}.$$

The full change on widening is $-1.23$ meV, which is 0.40 of the hard-wall value. Diagonalization with a position-dependent mass confirms the level, the slope and this change.

## The high-barrier limit

The size of this reduction can be understood from the limit of large $V$. There $u$ is large, and $\arctan u=\pi/2-\arctan(1/u)\approx\pi/2-1/u$. To leading order $\kappa$ may be replaced by $\kappa_0=\sqrt{2m_bV}/\hbar$, so

$$\frac{kL}{2}+\frac{m_bk}{m\kappa_0}\approx\frac{\pi}{2}
\quad\Longrightarrow\quad
k\approx\frac{\pi}{L+\Lambda_0},\qquad \Lambda_0=\frac{2m_b}{m\kappa_0}.$$

The well acts like a hard-wall well of width $L+\Lambda_0$. Its level and linear shift are

$$E\approx\frac{E_1}{(1+\Lambda_0/L)^2},\qquad
\Delta E\approx-\frac{2E_1d}{L}\,\frac{1}{(1+\Lambda_0/L)^3}.$$

Here $\kappa_0=\sqrt{0.092\times0.25/0.0381}\ \text{nm}^{-1}=0.777$ nm⁻¹ and $\Lambda_0=3.53$ nm. The level comes out as 30.6 meV and the linear shift as $-3.18/1.353^3=-1.28$ meV, both within 1% of the values from the matching condition.

Such agreement is closer than $E/V=0.12$ would suggest, and the next terms show why. Replacing $\kappa$ by $\kappa_0$ omitted a factor $1+E/(2V)$ in $1/u$. Replacing $\arctan(1/u)$ by $1/u$ omitted $-1/(3u^3)$, which is a relative change of $-1/(3u^2)\approx-m_bE/(3mV)$. Together they multiply $\Lambda_0$ by

$$1+\frac{E}{V}\left(\frac12-\frac{m_b}{3m}\right).$$

For these masses the bracket is $0.50-0.46=0.04$, so the two errors nearly cancel.

The cube must not be expanded here. Its first-order form, $1-3\Lambda_0/L$, would be $1-1.06$, which has the wrong sign. The parameter $\Lambda_0/L=0.35$ is too large for that expansion, although the effective-width formula works well.

## A region of limited extent

So far the extra monolayer covered the whole plane. Suppose instead that it covers a long strip of width $D$. If the electron stays in the local ground state across the well, the strip acts as an in-plane well of depth $|\Delta E|$. Confinement in the strip costs energy, so only part of the shift is reached.

The high-barrier result applies again, now with equal masses. The decay length is $\ell=\hbar/\sqrt{2m|\Delta E|}$, which is 13.7 nm for the hard-wall depth of 3.05 meV. For $D\gg\ell$ the strip has effective width $D+2\ell$, and the fraction of the shift reached is

$$1-\frac{\hbar^2\pi^2}{2m|\Delta E|(D+2\ell)^2}
=1-\frac{\pi^2\ell^2}{(D+2\ell)^2}.$$

At $D=100$ nm this gives 0.89, in agreement with the matching condition. The matching condition itself gives 0.11 at 10 nm, 0.49 at 30 nm and 0.98 at 300 nm, all with the hard-wall depth. The smaller depth of 1.23 meV found with finite barriers gives $\ell=21.5$ nm, and the fraction at 100 nm is then 0.78. A two-dimensional diagonalization tests the picture of a local ground state. For a 40 nm strip on a hard-wall well 35 monolayers wide, it gives a fraction of 0.619 on a grid of 1 nm by one monolayer, against 0.624 from the in-plane well. Refining the grid changes the first value by less than 0.005, so the two agree to about 0.01. A single step therefore produces nearly its full shift only on regions much wider than $\ell$. The fractions above are for long strips. A round island confines in both in-plane directions and keeps less: at 100 nm diameter the in-plane well gives 0.74 with the hard-wall depth and 0.51 with the finite-barrier depth.

## Other corrections and the real well

At 56 meV the band is no longer quite parabolic. A two-band model with gap $E_g$ couples the conduction envelope $f$ to a valence envelope $g$:

$$Ef=-iPg',\qquad (E+E_g)g=-iPf' .$$

Eliminating $g$ gives $E(E+E_g)f=-P^2f''$. With $f=0$ at the walls, $k=\pi/L$ as before. Choosing $P^2=\hbar^2E_g/2m$ recovers the mass $m$ at small $k$, so that

$$E\left(1+\frac{E}{E_g}\right)=\frac{\hbar^2k^2}{2m}.$$

For $E_g=1.42$ eV the hard-wall level falls to 54.1 meV and the widening shift to $-2.84$ meV, a reduction of 7% in size. This is a much smaller effect than that of the finite barrier. The gap used is the room-temperature one; the low-temperature value of 1.52 eV gives 6.5%. The reduction belongs to hard walls and must not be carried over to the finite well: if the barrier mass is given the same kind of energy dependence, with a barrier gap 0.37 eV larger, the finite-barrier shift changes only from $-1.23$ to $-1.26$ meV.

The mass and monolayer used here are those of GaAs grown along (001), where one monolayer is half the cubic lattice constant. The barrier values are rough ones for AlGaAs with about 30% aluminium. For a region much wider than $\ell$, the assumption that fails most seriously is the hard wall: it overstates the shift by a factor of about 2.5. Barriers of 0.20 and 0.30 eV, with the barrier mass held fixed, give $-1.12$ and $-1.32$ meV on widening. For such a well, a little over 1 meV is the better estimate; 3 meV belongs to the hard-wall model. Interface grading, alloy disorder and strain are left out of both.

An optical transition also involves the hole. In the hard-wall model its confinement energy scales as $1/m$, and a rough heavy-hole mass of $0.35\,m_0$ adds 0.58 meV to the lowering of the transition energy, making 3.63 meV in all. Finite barriers reduce both the electron and the hole contribution: for a valence barrier of 0.125 to 0.15 eV and a barrier hole mass of $0.40\,m_0$, the hole part is about 0.35 meV and the total about 1.6 meV. Exciton binding is not included.

Temperature does not remove the difference between the levels, but it spreads the carriers over energies of order $k_BT$. This is 0.34 meV at 4 K, 6.6 meV at 77 K and 25.9 meV at 300 K. On widening, even the full hard-wall shift exceeds the thermal energy only below about 35 K, and the finite-barrier shift only below about 14 K, so electrons collect preferentially in the wider regions only at low temperature. These figures use the electron shift alone. Whether a step is resolved in an optical spectrum depends on the linewidth of the transition, which this model does not give. The numerical output below lists the main values.

## Computed results

```
effective mass: 0.067 m0
well width: 10.0 nm; monolayer: 0.283 nm
hbar^2/(2 m0): 0.038100 eV nm^2
relative width change d/L: 0.0283
hard-wall ground level E1: 56.124 meV
slope dE1/dL: -11.225 meV/nm
linear estimate, wider well: -3.177 meV
full shift, one monolayer wider: -3.047 meV
full shift, one monolayer narrower: 3.317 meV
same shifts by diagonalization: -3.047, 3.317 meV
quadratic term 3 (d/L)^2 E1: 0.135 meV
mean of the two shifts, diagonalization: 0.135 meV
linear estimate as temperature: 36.9 K
barrier: 0.25 eV; barrier mass: 0.092 m0
finite-barrier level: 30.539 meV
finite-barrier level by diagonalization: 30.539 meV
inside wavenumber k: 0.2317 1/nm
outside decay constant kappa: 0.7280 1/nm
matching ratio u: 2.2877
penetration length 1/kappa: 1.374 nm
extra length Lambda: 3.608 nm
finite-barrier slope: -4.488 meV/nm
finite-barrier linear estimate, wider: -1.270 meV
finite-barrier shift, wider: -1.232 meV
finite-barrier shift, narrower: 1.311 meV
finite/hard-wall shift ratio, wider: 0.404
shift for barrier 0.20 eV, wider: -1.123 meV
shift for barrier 0.30 eV, wider: -1.321 meV
gap for two-band model: 1.42 eV
nonparabolic hard-wall level: 54.065 meV
nonparabolic hard-wall shift, wider: -2.836 meV
nonparabolic change of shift size: -6.9 %
heavy-hole mass: 0.35 m0
heavy-hole confinement shift, wider: -0.583 meV
electron plus hole shift, hard walls: -3.630 meV
lateral length hbar/sqrt(2 m |shift|): 13.7 nm
fraction of shift reached, strip 10 nm: 0.114
fraction of shift reached, strip 30 nm: 0.495
fraction of shift reached, strip 100 nm: 0.887
fraction of shift reached, strip 300 nm: 0.983
2D test, strip 40 nm: fraction 0.619 (2D), 0.624 (1D)
thermal energy kT at 4 K: 0.34 meV
thermal energy kT at 77 K: 6.64 meV
thermal energy kT at 300 K: 25.85 meV
```
